# The plasmon formula for the direct RPA correlation energy: test program

```python
"""Plasmon formula for the direct RPA correlation energy.

Result under test: the boson Hamiltonian
    H = sum A b^+ b + (1/2) sum B (b^+ b^+ + b b),  A = Delta + K,  B = K,
has the vacuum energy (1/2)(sum Omega - Tr A), and this equals the direct RPA
correlation energy defined by the adiabatic connection.
Delta: particle-hole gaps; K: Coulomb integrals (ia|jb); Omega: boson energies;
X, Y: Bogoliubov coefficients; T = Y X^-1: pair amplitudes of the new vacuum.
Atomic units are used for the molecule; model energies have an arbitrary unit.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh
from pyscf import gto, scf, mp

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def bogoliubov(gaps, coupling):
    """Boson energies and coefficients X, Y for A = Delta + K, B = K."""
    root = np.sqrt(gaps)
    m = root[:, None] * (np.diag(gaps) + 2 * coupling) * root[None, :]
    squares, z = np.linalg.eigh(m)
    omega = np.sqrt(squares)
    plus = root[:, None] * z / np.sqrt(omega)
    minus = z / root[:, None] * np.sqrt(omega)
    return omega, (plus + minus) / 2, (plus - minus) / 2


def direct_shift(gaps, coupling):
    omega = bogoliubov(gaps, coupling)[0]
    return 0.5 * (omega.sum() - gaps.sum() - np.trace(coupling))


def general_shift(a, b):
    """Plasmon formula for any real symmetric A, B with A-B, A+B positive."""
    values, vectors = np.linalg.eigh(a - b)
    root = (vectors * np.sqrt(values)) @ vectors.T
    omega = np.sqrt(np.linalg.eigvalsh(root @ (a + b) @ root))
    return 0.5 * (omega.sum() - np.trace(a))


# ---- Two boson modes: diagonalization in Fock space against Bogoliubov ----
gaps2 = np.array([1.0, 1.6])
k2 = np.array([[0.3, 0.2], [0.2, 0.5]])
omega2, x2, y2 = bogoliubov(gaps2, k2)
t2 = y2 @ np.linalg.inv(x2)
shift2 = direct_shift(gaps2, k2)
levels = 24
lower = np.diag(np.sqrt(np.arange(1.0, levels)), 1)
b_ops = [np.kron(lower, np.eye(levels)), np.kron(np.eye(levels), lower)]
a2 = np.diag(gaps2) + k2
h_fock = np.zeros((levels**2, levels**2))
for p in range(2):
    for q in range(2):
        pair = b_ops[p] @ b_ops[q]
        h_fock += a2[p, q] * b_ops[p].T @ b_ops[q]
        h_fock += 0.5 * k2[p, q] * (pair + pair.T)
e_fock, v_fock = np.linalg.eigh(h_fock)
ground = v_fock[:, 0]
number2 = sum(np.sum((b @ ground)**2) for b in b_ops)
excitations = e_fock - e_fock[0]
assert abs(e_fock[0] - shift2) < 1e-8
for w in omega2:
    assert np.min(abs(excitations - w)) < 1e-7
assert abs(number2 - np.sum(y2**2)) < 1e-8
assert abs(e_fock[0] + np.sum(omega2 * np.sum(y2**2, axis=0))) < 1e-8
# Amplitudes of |1,1> and |2,0> relative to the old vacuum
assert abs(ground[levels + 1] / ground[0] - t2[0, 1]) < 1e-8
assert abs(ground[2 * levels] / ground[0] - t2[0, 0] / np.sqrt(2)) < 1e-8
print("Two boson modes, energies in model units")
print(f"gaps: {gaps2[0]:.1f}, {gaps2[1]:.1f}")
print(f"K11, K12, K22: {k2[0,0]:.1f}, {k2[0,1]:.1f}, {k2[1,1]:.1f}")
print(f"Omega_1, Omega_2: {omega2[0]:.6f}, {omega2[1]:.6f}")
print(f"T11, T12, T22: {t2[0,0]:.6f}, {t2[0,1]:.6f}, {t2[1,1]:.6f}")
print(f"vacuum shift, plasmon formula: {shift2:.8f}")
print(f"vacuum shift, Fock-space diagonalization: {e_fock[0]:.8f}")
print(f"mean boson number in new vacuum: {number2:.6f} (dimensionless)")

# ---- Fermions in two N-fold levels: when does the boson mapping hold? ----
gap, strength = 1.0, 0.5


def two_level(n):
    """N fermions; basis = number of excited particles in the symmetric states.
    H = gap*n_up + strength/(2N) (J+ + J-)^2, J+ moves a particle upward."""
    k = np.arange(n)
    jplus = np.diag(np.sqrt((k + 1.0) * (n - k)), -1)
    jx2 = jplus + jplus.T
    h = np.diag(gap * np.arange(n + 1.0)) + strength / (2 * n) * jx2 @ jx2
    e, v = eigh(h, subset_by_index=[0, 1])
    up, down = jplus @ v[:, 0], jplus.T @ v[:, 0]
    commutator = (up @ up - down @ down) / n
    return e[0] - h[0, 0], e[1] - e[0], commutator, e[0], h[0, 0]


# The same model with explicit anticommuting operators, three particles
n_small = 3
annihilate = np.array([[0.0, 1.0], [0.0, 0.0]])
sign = np.diag([1.0, -1.0])
modes = []
for site in range(2 * n_small):
    op = np.eye(1)
    for s in range(2 * n_small):
        factor = sign if s < site else annihilate if s == site else np.eye(2)
        op = np.kron(op, factor)
    modes.append(op)
low, high = modes[:n_small], modes[n_small:]
raise_op = sum(h.T @ l for h, l in zip(high, low))
n_high = sum(h.T @ h for h in high)
n_low = sum(l.T @ l for l in low)
jx_f = raise_op + raise_op.T
h_f = gap * n_high + strength / (2 * n_small) * jx_f @ jx_f
count_high, count_low = np.diag(n_high), np.diag(n_low)
sector = np.where(np.isclose(count_high + count_low, n_small))[0]
reference = np.where(np.isclose(count_low - count_high, n_small))[0][0]
e_fermion = np.linalg.eigvalsh(h_f[np.ix_(sector, sector)])[0]
small = two_level(n_small)
assert abs(e_fermion - small[3]) < 1e-10
assert abs(h_f[reference, reference] - small[4]) < 1e-10
assert abs(small[4] - strength / 2) < 1e-12

shift_model = direct_shift(np.array([gap]), np.array([[strength]]))
omega_model = bogoliubov(np.array([gap]), np.array([[strength]]))[0][0]
print("Two-level fermion model, energies in model units")
print(f"gap, coupling: {gap:.1f}, {strength:.1f}")
print(f"boson limit: Omega {omega_model:.6f}, shift {shift_model:.6f}")
errors = []
for n in (10, 100, 1000):
    corr, exc, comm, _, _ = two_level(n)
    errors.append((n, corr - shift_model, exc - omega_model, 1 - comm))
    print(f"N={n}: shift {corr:.6f}, excitation {exc:.6f}, "
          f"commutator {comm:.6f}")
for column in (1, 2, 3):
    scaled = [row[0] * row[column] for row in errors]
    assert abs(scaled[2] / scaled[1] - 1) < 0.05  # leading error is 1/N
assert abs(errors[2][1]) < 1e-3

# ---- Water molecule ----
bond, angle = 0.96, 104.5
half = np.radians(angle / 2)
hx, hz = bond * np.sin(half), bond * np.cos(half)
mol = gto.M(atom=[["O", (0, 0, 0)], ["H", (hx, 0, hz)], ["H", (-hx, 0, hz)]],
            basis="6-31g", unit="Angstrom", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-12
mf.kernel()
assert mf.converged
nocc = mol.nelectron // 2
c_occ, c_vir = mf.mo_coeff[:, :nocc], mf.mo_coeff[:, nocc:]
nvir = c_vir.shape[1]
npair = nocc * nvir
eri = mol.intor("int2e")
nao = eri.shape[0]
k_space = np.einsum("pqrs,pi,qa,rj,sb->iajb", eri, c_occ, c_vir, c_occ, c_vir,
                    optimize=True)
k_mat = k_space.reshape(npair, npair)
k_mat = (k_mat + k_mat.T) / 2
gaps = (mf.mo_energy[None, nocc:] - mf.mo_energy[:nocc, None]).ravel()
assert gaps.min() > 0 and np.linalg.eigvalsh(k_mat).min() > -1e-10

# Spin-orbital pairs that conserve spin: two copies coupled by Coulomb only
gaps_full = np.tile(gaps, 2)
k_full = np.kron(np.ones((2, 2)), k_mat)
omega, x, y = bogoliubov(gaps_full, k_full)
e_plasmon = direct_shift(gaps_full, k_full)
a_full = np.diag(gaps_full) + k_full

# Boson energies from the nonsymmetric equation-of-motion matrix
eom = np.block([[a_full, k_full], [-k_full, -a_full]])
roots = np.linalg.eigvals(eom)
assert np.max(abs(roots.imag)) < 1e-6
positive = np.sort(roots.real[roots.real > 0])
assert len(positive) == len(omega) and np.allclose(positive, omega, atol=1e-6)
assert np.all(omega >= np.sort(gaps_full) - 1e-9)

# Singlet pairs carry all of the shift; triplet pairs keep the bare gaps
omega_singlet = bogoliubov(gaps, 2 * k_mat)[0]
assert np.allclose(np.sort(np.r_[omega_singlet, gaps]), omega, atol=1e-8)
assert abs(direct_shift(gaps, 2 * k_mat) - e_plasmon) < 1e-9

# Completeness, vacuum energy from Y, and the pair-amplitude equation
unit = np.eye(2 * npair)
assert np.allclose(x @ x.T - y @ y.T, unit, atol=1e-8)
assert np.allclose(y @ x.T, x @ y.T, atol=1e-8)
e_from_y = -np.sum(omega * np.sum(y**2, axis=0))
t = y @ np.linalg.inv(x)
residual = k_full + a_full @ t + t @ a_full + t @ k_full @ t
t_norm = np.linalg.norm(t, 2)
e_from_t = 0.5 * np.trace(k_full @ t)
assert np.max(abs(residual)) < 1e-8 and t_norm < 1
assert abs(e_from_y - e_plasmon) < 1e-8
assert abs(e_from_t - e_plasmon) < 1e-8

# (1/2)Tr K cancels the empty-orbital part of the self-term; exchange remains
density = mf.make_rdm1()
e_exchange = -0.25 * np.einsum("pq,qp->", density, mf.get_k(dm=density))
self_term = np.einsum("pqrs,pi,qt,rt,si->", eri, c_occ, mf.mo_coeff,
                      mf.mo_coeff, c_occ, optimize=True)
half_trace_k = 0.5 * np.trace(k_full)
assert abs(e_exchange - (half_trace_k - self_term)) < 1e-8

# Adiabatic connection by double quadrature, in the space of AO products
values, vectors = np.linalg.eigh(eri.reshape(nao**2, nao**2))
keep = values > 1e-12
factors = (vectors[:, keep] * np.sqrt(values[keep])).T.reshape(-1, nao, nao)
l_ov = np.einsum("Ppq,pi,qa->Pia", factors, c_occ, c_vir,
                 optimize=True).reshape(-1, npair)
nodes, weights = np.polynomial.legendre.leggauss(60)
freqs = 2.0 * (1 + nodes) / (1 - nodes)
freq_weights = weights * 4.0 / (1 - nodes)**2
lam_nodes, lam_weights = np.polynomial.legendre.leggauss(16)
lams, lam_weights = (lam_nodes + 1) / 2, lam_weights / 2
identity = np.eye(l_ov.shape[0])
e_connection = 0.0
for freq, fw in zip(freqs, freq_weights):
    response = -4 * gaps / (gaps**2 + freq**2)  # both spins included
    pi0 = (l_ov * response) @ l_ov.T
    for lam, lw in zip(lams, lam_weights):
        pi_lam = np.linalg.solve(identity - lam * pi0, pi0)
        e_connection -= fw * lw * np.trace(pi_lam - pi0) / (2 * np.pi)
assert abs(e_connection - e_plasmon) < 1e-6

# Frequency integral of one logarithm
log_integral = quad(lambda w: np.log((1.4**2 + w**2) / (1 + w**2)),
                    0, np.inf)[0]
assert abs(log_integral - np.pi * 0.4) < 1e-6

# Second order: direct MP2, and the doubling caused by exchange in B
denominator = gaps[:, None] + gaps[None, :]
k_swap = k_space.transpose(0, 3, 2, 1).reshape(npair, npair)
direct_mp2 = -2 * np.sum(k_mat**2 / denominator)
e_mp2 = mp.MP2(mf).kernel()[0]
explicit_mp2 = direct_mp2 + np.sum(k_mat * k_swap / denominator)
assert abs(explicit_mp2 - e_mp2) < 1e-7
step = 0.01
second = (direct_shift(gaps_full, step * k_full)
          + direct_shift(gaps_full, -step * k_full)) / (2 * step**2)
assert abs(second / direct_mp2 - 1) < 2e-3  # remainder is of order step^2
zero = np.zeros_like(k_mat)
same = k_mat - k_swap
b_exchange = np.block([[same, k_mat, zero, zero], [k_mat, same, zero, zero],
                       [zero, zero, zero, -k_swap],
                       [zero, zero, -k_swap, zero]])
second_x = general_shift(np.diag(np.tile(gaps, 4)),
                         step * b_exchange) / step**2
assert abs(second_x / (2 * e_mp2) - 1) < 2e-3

print("Water, RHF/6-31G, all electrons correlated")
print(f"O-H distance: {bond:.2f} angstrom; angle: {angle:.1f} degrees")
print(f"occupied, virtual spatial orbitals: {nocc}, {nvir}")
print(f"spin-conserving spin-orbital pairs: {2 * npair}")
print(f"RHF total energy: {mf.e_tot:.6f} hartree")
print(f"smallest gap: {gaps.min():.6f} hartree")
print(f"smallest singlet Omega: {omega_singlet.min():.6f} hartree")
print(f"largest gap: {gaps.max():.6f} hartree")
print(f"largest singlet Omega: {omega_singlet.max():.6f} hartree")
print(f"half sum of Omega: {omega.sum() / 2:.6f} hartree")
print(f"half sum of gaps: {gaps_full.sum() / 2:.6f} hartree")
print(f"half trace of K: {half_trace_k:.6f} hartree")
print(f"exchange energy: {e_exchange:.6f} hartree")
print(f"subtracted self-term: {self_term:.6f} hartree")
print(f"plasmon formula: {e_plasmon:.8f} hartree")
print(f"plasmon formula: {e_plasmon * HARTREE_EV:.4f} eV")
print(f"minus sum Omega Y^2: {e_from_y:.8f} hartree")
print(f"half trace of B T: {e_from_t:.8f} hartree")
print(f"adiabatic connection: {e_connection:.8f} hartree")
print(f"largest singular value of T: {t_norm:.6f} (dimensionless)")
print(f"mean boson number, sum Y^2: {np.sum(y**2):.6f} (dimensionless)")
print(f"direct MP2: {direct_mp2:.6f} hartree")
print(f"second order of plasmon formula: {second:.6f} hartree")
print(f"full MP2: {e_mp2:.6f} hartree")
print(f"second order with exchange in B: {second_x:.6f} hartree")
print("no test failed")
```

Output:

```
Two boson modes, energies in model units
gaps: 1.0, 1.6
K11, K12, K22: 0.3, 0.2, 0.5
Omega_1, Omega_2: 1.226225, 2.063098
T11, T12, T22: -0.110721, -0.047616, -0.116829
vacuum shift, plasmon formula: -0.05533862
vacuum shift, Fock-space diagonalization: -0.05533862
mean boson number in new vacuum: 0.031160 (dimensionless)
Two-level fermion model, energies in model units
gap, coupling: 1.0, 0.5
boson limit: Omega 1.414214, shift -0.042893
N=10: shift -0.040770, excitation 1.386733, commutator 0.993991
N=100: shift -0.042687, excitation 1.411496, commutator 0.999394
N=1000: shift -0.042873, excitation 1.413942, commutator 0.999939
Water, RHF/6-31G, all electrons correlated
O-H distance: 0.96 angstrom; angle: 104.5 degrees
occupied, virtual spatial orbitals: 5, 8
spin-conserving spin-orbital pairs: 80
RHF total energy: -75.983940 hartree
smallest gap: 0.704364 hartree
smallest singlet Omega: 0.727227 hartree
largest gap: 22.256986 hartree
largest singlet Omega: 22.352950 hartree
half sum of Omega: 231.978596 hartree
half sum of gaps: 230.474681 hartree
half trace of K: 1.642513 hartree
exchange energy: -8.949945 hartree
subtracted self-term: 10.592459 hartree
plasmon formula: -0.13859881 hartree
plasmon formula: -3.7715 eV
minus sum Omega Y^2: -0.13859881 hartree
half trace of B T: -0.13859881 hartree
adiabatic connection: -0.13859881 hartree
largest singular value of T: 0.194376 (dimensionless)
mean boson number, sum Y^2: 0.058920 (dimensionless)
direct MP2: -0.197707 hartree
second order of plasmon formula: -0.197715 hartree
full MP2: -0.129053 hartree
second order with exchange in B: -0.258107 hartree
no test failed
```
